# Magnetic moment of a ferroelectric vortex disk during circulation reversal

## Problem

A free-standing ferroelectric disk has radius $R=5$ nm and thickness $h=5$ nm. Its polarization has magnitude $P_0=50\ \mu\mathrm{C/cm^2}$ (that is, $0.5\ \mathrm{C/m^2}$) and runs in closed circles about the disk axis. Within $T=1$ ps the sense of circulation reverses.

(a) Estimate the magnetic moment along the axis, averaged over the reversal.
(b) How does the largest instantaneous moment depend on the way the polarization reverses?
(c) Which idealizations matter most, and does thermal motion at 300 K hide the moment?

The disk is an insulator without free carriers, and spin moments are left out. Equations are in SI form. The $z$ axis is the disk axis, $\rho$ and $\varphi$ are polar coordinates about it, and the initial circulation is counterclockwise: $\mathbf P=P_0\hat{\boldsymbol\varphi}$.

## Solution

### From moving charge to a magnetic moment

Take a unit cell at $\mathbf r$, with volume $v_c$, in which a charge $+q$ is displaced by $\mathbf u$ from a charge $-q$. Its dipole is $q\mathbf u$, so $\mathbf P=q\mathbf u/v_c$. Suppose first that the negative charge stays at rest. The moment of moving charges is $\frac12\sum q\,\mathbf r\times\mathbf v$, hence

$$
\mathbf m=\frac12\sum_{\rm cells}q(\mathbf r+\mathbf u)\times\dot{\mathbf u}
=\frac12\sum_{\rm cells}q\,\mathbf r\times\dot{\mathbf u}
+\frac12\sum_{\rm cells}q\,\mathbf u\times\dot{\mathbf u}.
$$

In the first sum $q\dot{\mathbf u}=v_c\,\partial\mathbf P/\partial t$, and the sum over cells becomes a volume integral. The second sum is the orbital moment of charges circling inside their own cells. It is smaller by roughly the ratio of a displacement to the disk radius, and its size is worked out below. Without it,

$$
\mathbf m=\frac12\int\mathbf r\times\frac{\partial\mathbf P}{\partial t}\,dV
=\frac{d\mathbf G}{dt},\qquad
\mathbf G=\frac12\int\mathbf r\times\mathbf P\,dV .
$$

$\mathbf G$ is the electric toroidal moment, here defined without division by the volume. A steady vortex has $\mathbf G\neq0$ but no magnetic moment from this mechanism; a changing vortex has one.

### (a) The average moment

Integrating $m_z=dG_z/dt$ over the reversal gives

$$
\overline{m_z}=\frac1T\int_0^T\frac{dG_z}{dt}\,dt=\frac{G_z(T)-G_z(0)}{T}.
$$

Only the two end states enter. For the initial vortex, $(\mathbf r\times\mathbf P)_z=\rho P_0$, so

$$
G_0=\frac12P_0h\int_0^R\rho\,(2\pi\rho)\,d\rho
=\pi P_0h\,\frac{R^3}{3}.
$$

The final vortex has $G_z=-G_0$. The change is $-2G_0$, and the moment points on average along $-z$, with magnitude

$$
m_{\rm mean}=\frac{2G_0}{T}=\frac{2\pi hR^3P_0}{3T}.
$$

With the given numbers, $G_0=3.27\times10^{-34}\ \mathrm{C\,m^2}$ and

$$
m_{\rm mean}=\frac{2\times3.27\times10^{-34}}{10^{-12}}
=6.5\times10^{-22}\ \mathrm{A\,m^2}\approx 71\,\mu_B .
$$

The same number follows from a current loop. The polarization changes by $2P_0$, so the mean current density is $2P_0/T=10^{12}\ \mathrm{A/m^2}$. Through the radial cross-section $hR$ this is a current of $25\ \mu$A. The loops have areas from zero to $\pi R^2$, with the mean

$$
\frac1R\int_0^R\pi\rho^2\,d\rho=\frac{\pi R^2}{3}=26.2\ \mathrm{nm^2}.
$$

Current times area again gives $6.5\times10^{-22}\ \mathrm{A\,m^2}$. The current density is large, but it lasts for only 1 ps and carries each charge a small distance. With a rough mode charge of $7e$ and a cubic cell of 0.4 nm, the polar displacement is $u_0=P_0v_c/(7e)=0.0285$ nm.

A direct sum tests the step from charges to the integral. Moving positive charges were placed on a mesh of spacing 0.1 nm inside the disk, scaled to keep the same $P_0$ and $u_0$, and reversed at a constant rate. The sum $\frac12\sum q\,\mathbf r\times\mathbf v$ gave $70.7\,\mu_B$, against $70.6\,\mu_B$ from the formula. On the 0.4 nm lattice itself the thickness is 12.5 cells, and the sum lies between 66 and $73\,\mu_B$ depending on whether 12 or 13 layers are counted and where the axis sits.

**Scaling.** At fixed $P_0$ and $T$ the moment grows as $hR^3$, faster than the volume, because outer cells have a longer lever arm. At fixed disk size it falls as $1/T$: a reversal in 10 ps gives about $7\,\mu_B$, and one in 1 ns about $0.07\,\mu_B$. The product $m_{\rm mean}T=2G_0$ does not depend on the speed.

### (b) The peak moment

An average cannot exceed the largest value, so the peak magnitude is at least $m_{\rm mean}$. The end states and $T$ alone set no upper limit: if most of the reversal happens within a small part of $T$, the peak rises accordingly. The three paths below, each followed at a steady rate, show the effect of the changing pattern.

**Constant rate.** If $P_\varphi=P_0(1-2t/T)$, then $dP_\varphi/dt$ is constant and the moment equals its average throughout.

**Rotation through the axis.** Let the polarization keep its magnitude and turn through the $z$ direction:

$$
P_\varphi=P_0\cos\frac{\pi t}{T},\qquad P_z=P_0\sin\frac{\pi t}{T}.
$$

The component $P_z$ does not contribute to $(\mathbf r\times\mathbf P)_z$. Therefore $G_z=G_0\cos(\pi t/T)$, and

$$
|m_z|=\frac{\pi G_0}{T}\sin\frac{\pi t}{T}
=\frac{\pi}{2}\,m_{\rm mean}\sin\frac{\pi t}{T}.
$$

The peak, at half time, is $\frac{\pi}{2}\times70.6=111\,\mu_B$.

**Expulsion of the core.** The vortex centre can also leave through the rim, after which a centre of opposite circulation enters from the other side. With $\alpha=\pi t/T$, a model of this path is

$$
\mathbf w=(-y\cos\alpha,\;x\cos\alpha-R\sin\alpha),\qquad
(P_x,P_y)=\frac{P_0\,\mathbf w}{\sqrt{w^2+a^2}},\qquad
P_z=\frac{P_0\,a}{\sqrt{w^2+a^2}} .
$$

The in-plane polarization vanishes where $\mathbf w=0$, at $y=0$, $x=R\tan\alpha$. This point starts at the centre and crosses the rim at $\alpha=\pi/4$. At $\alpha=\pi/2$ the whole disk is polarized nearly along $-y$. The length $a$, taken as 1 nm, is the core radius in the two end states; along the path the core widens to $a/|\cos\alpha|$. Numerical integration gives a mean of $67.3\,\mu_B$ and a peak of about $132\,\mu_B$ about the disk centre. The peak is sensitive to $a$: about $151\,\mu_B$ for $a=0.5$ nm and $101\,\mu_B$ for $a=2$ nm. The mean lies below $70.6\,\mu_B$ because the end states now contain a core, as part (c) shows.

On this path the disk passes through states with a net in-plane dipole $\mathbf p=\int\mathbf P\,dV$, and the instantaneous moment then depends on the origin. Measured from a point $\mathbf d$,

$$
\mathbf m'=\frac12\int(\mathbf r-\mathbf d)\times\frac{\partial\mathbf P}{\partial t}\,dV
=\mathbf m-\frac12\,\mathbf d\times\dot{\mathbf p}.
$$

For an origin moved by $R$ along $x$, the instantaneous moment changes by up to about $181\,\mu_B$, more than the peak itself. The average of the extra term is $-\frac12\mathbf d\times[\mathbf p(T)-\mathbf p(0)]/T$. Its $z$ component contains only in-plane dipoles, which vanish in both vortex states. The mean indeed stays at $67.3\,\mu_B$ after the shift. For such paths the average is the meaningful number, and a quoted peak needs a stated origin.

**Limit of these paths.** Axial rotation and core expulsion are prescribed patterns, not low-energy routes. Halfway through, the disk is almost uniformly polarized, and the bound charge on its surface produces a depolarizing field. For uniform polarization along $z$, the bare field at the centre is

$$
E_z=-\frac{P_0}{\varepsilon_0}\left(1-\frac{h/2}{\sqrt{R^2+h^2/4}}\right)=-0.55\,\frac{P_0}{\varepsilon_0},
$$

opposed to the polarization and about 310 MV/cm in magnitude. For in-plane polarization it is about 130 MV/cm. Electronic screening, with an optical permittivity near 7, lowers these values by a factor of roughly two to four, but they remain far above the switching field of 1 MV/cm assumed below. A real free-standing disk would be expected to avoid such states, so the peaks of 111 and $132\,\mu_B$ illustrate the dependence on the path and are not predictions. The mean needs only the two end states and is not affected.

### (c) Corrections to the pattern

**Core.** The polarization cannot remain tangential with full magnitude down to the axis, where the tangential direction is undefined. With $P_\varphi=P_0\rho/\sqrt{\rho^2+a^2}$, the toroidal moment is multiplied by

$$
f_{\rm core}=\frac{3}{R^3}\int_0^R\frac{\rho^3\,d\rho}{\sqrt{\rho^2+a^2}} .
$$

Set $s^2=\rho^2+a^2$, so that $\rho\,d\rho=s\,ds$, and write $S=\sqrt{R^2+a^2}$:

$$
f_{\rm core}=\frac{3}{R^3}\int_a^S(s^2-a^2)\,ds
=\frac{S^3-3a^2S+2a^3}{R^3}.
$$

This tends to 1 for $a\to0$. For $a=1$ nm it is 0.954, which accounts for the mean of $67.3\,\mu_B$ above. Expanding in $a/R$ gives $1-f_{\rm core}\approx 3a^2/(2R^2)-2a^3/R^3$, so the loss is of second order in $a/R$ and stays small for a narrow core.

**Closure domains.** In a tetragonal crystal the polarization may form four quadrants, each polarized along a crystal axis, in place of smooth circles. In each quadrant the tangential component is $P_0\cos\psi$, where $\psi$ runs from $-\pi/4$ to $\pi/4$. Its angular average gives the factor

$$
\frac{2}{\pi}\int_{-\pi/4}^{\pi/4}\cos\psi\,d\psi=\frac{2\sqrt2}{\pi}=0.900 ,
$$

and the mean moment becomes $63.5\,\mu_B$. In a round disk these quadrants do not close the flux at the rim: the normal component $P_0\sin\psi$ leaves a bound charge of up to $0.35\ \mathrm{C/m^2}$ and a bare field of 50 to 80 MV/cm at $\rho=0.8R$. A real disk would bend the polarization toward the tangent near the rim, so this factor is an illustration, not a prediction.

**Surface layers.** Suppose one cell, $\delta=0.4$ nm, is unpolarized on every face. The active radius is $R-\delta$ and the active thickness is $h-2\delta$. Since $G_0\propto hR^3$, the factor is

$$
\left(1-\frac{\delta}{R}\right)^3\left(1-\frac{2\delta}{h}\right)
=0.92^3\times0.84=0.654 .
$$

The mean drops to $46\,\mu_B$. This is the largest of the three corrections. The inactive layers take up 29% of the volume, and the lost rim cells also have the longest lever arm. The closure-domain factor does not depend on the radius, so these two factors multiply; together they leave about $42\,\mu_B$.

| Case | Mean ($\mu_B$) | Peak ($\mu_B$) |
|---|---:|---:|
| Ideal vortex, constant rate | 71 | 71 |
| Ideal vortex, axial rotation | 71 | 111 |
| Core expulsion, $a=1$ nm | 67 | 132 |
| Closure domains, constant rate | 64 | 64 |
| Surface layers, constant rate | 46 | 46 |

All rows use the same $R$, $h$, $P_0$ and $T$. The core-expulsion peak is taken about the disk centre.

### Orbital motion inside the cells

The omitted term $\frac12\sum q\,\mathbf u\times\dot{\mathbf u}$ depends on the plane in which $\mathbf u$ turns. In the axial rotation, $\mathbf u$ lies in the $\varphi$–$z$ plane and $\mathbf u\times\dot{\mathbf u}$ is radial, so it has no $z$ component. If the polarization instead turns through the radial direction at the rate $\pi/T$, then $|\mathbf u\times\dot{\mathbf u}|=u_0^2\pi/T$, along $z$ in every cell. With $N$ cells and $Nqu_0=P_0V$, where $V$ is the disk volume,

$$
m_{\rm local}\le\frac12Nq\,u_0^2\frac{\pi}{T}
=\frac12P_0Vu_0\frac{\pi}{T}=0.95\,\mu_B .
$$

This is a bound for a cell of two bodies whose displacement makes a single half-turn within $T$; a path with three half-turns between the same end states triples it, so this term, unlike $dG_z/dt$, is not fixed by the end states. It is reached when one charge moves alone. If two bodies of equal mass move oppositely by $\pm\mathbf u/2$, their local terms cancel:

$$
\left(\mathbf r+\frac{\mathbf u}{2}\right)\times\frac{\dot{\mathbf u}}{2}
+\left(\mathbf r-\frac{\mathbf u}{2}\right)\times\frac{\dot{\mathbf u}}{2}
=\mathbf r\times\dot{\mathbf u}.
$$

In this two-body ionic model, for a single half-turn, the neglect costs at most about 1.3% of the ideal mean. Magnetic contributions from electrons moving within a cell are not included in this bound.

### Thermal motion

Thermal vibrations are also moving charges. Model each cell as two bodies of 48 u with charges $\pm Ze$, $Z=7$, so that the reduced mass is $\mu=24$ u. By classical equipartition each component of their relative velocity has variance $k_B\Theta/\mu$, with $\Theta=300$ K. For one cell, $xv_y-yv_x$ then has variance $\rho^2k_B\Theta/\mu$. Velocities in different cells are independent in classical equilibrium, and the mean of $\rho^2$ over the disk is $R^2/2$. Adding the variances of $N=6136$ cells gives

$$
m_{\rm th}=\frac{Ze}{2}\sqrt{\frac{NR^2}{2}\,\frac{k_B\Theta}{\mu}}=5.4\,\mu_B .
$$

A sample of 1500 sets of random thermal velocities gave $5.3\,\mu_B$.

The fair comparison with $m_{\rm mean}$ is the noise averaged over the same time. For a vibration of angular frequency $\omega$, the average velocity is $[x(T)-x(0)]/T$. The rms displacement is $v_{\rm rms}/\omega$, and the rms difference of two displacements is at most twice that. The averaged noise is therefore at most

$$
\frac{2}{\omega T}\,m_{\rm th}=0.57\,\mu_B
$$

for a rough polar-mode frequency of 3 THz. This is below 1% of the ideal mean, so in this model thermal motion at 300 K does not hide the moment. Signal and bound both fall as $1/T$, so a slower reversal does not worsen their ratio in this model. Softer modes would raise the bound. The harmonic picture is itself rough, since the thermal rms displacement of 0.017 nm is 60% of $u_0$; independent cells in a quartic double well with the same curvature and minima raise the bound to about $0.9\,\mu_B$, still far below the signal. The classical treatment is fair at 3 THz, where the quantum of vibration is about half of $k_B\Theta$, but not for the stiffest lattice modes.

### What could drive the reversal

The estimate prescribes the reversal and does not supply its cause. An electrostatic field $\mathbf E=-\nabla\Phi$ has no linear coupling to the ideal vortex, because

$$
\int\mathbf P\cdot\mathbf E\,dV
=-P_0\int\!\!\int dz\,d\rho\int_0^{2\pi}\frac{\partial\Phi}{\partial\varphi}\,d\varphi=0 .
$$

The inner integral vanishes since $\Phi$ returns to its value after one turn. Such a field can act once the pattern is distorted, for instance with the core off centre.

An induced field does circulate. Faraday's law at the rim, $2\pi RE=\pi R^2\,|dB/dt|$, requires a field change $\Delta B=2ET/R$. For a rough switching field of 1 MV/cm this is $4\times10^4$ T within 1 ps, which rules out direct inductive switching of this disk.

### Relation to real materials

The cell size is a rounded value for lead titanate and related lead zirconate titanate compositions. The polarization is a round number that lies below the bulk value of lead titanate itself; the mean moment is proportional to it. Polar vortices are known in lead titanate–strontium titanate superlattices, where they are long tubes a few nanometres across, held by the surrounding layers, and not free disks. Among the idealizations of the pattern examined here, and for the core radius and layer thickness assumed, full polarization up to the surfaces matters most: one inactive cell layer already lowers the estimate from 71 to $46\,\mu_B$. The assumed reversal time can matter far more, because the moment falls as $1/T$. One picosecond is only three periods of the assumed polar mode and far shorter than the switching times of ordinary ferroelectric devices, which are typically nanoseconds or longer. The value near $70\,\mu_B$ therefore belongs to an ideal, very fast reversal. Retardation is not a concern, since light crosses the radius in $1.7\times10^{-5}$ of the reversal time. The numerical output lists the inputs and the separate corrections.

## Calculated quantities

```
INPUTS (material values are rough)
disk radius R: 5.0 nm
disk thickness h: 5.0 nm
polarization P0: 50 uC/cm2
reversal time T: 1.0 ps
lattice cell: 0.4 nm
mode charge: 7 e
mass of each body in a cell: 48 u
polar mode frequency: 3 THz
temperature: 300 K
core radius a: 1.0 nm
unpolarized layer: 0.4 nm
switching field: 1 MV/cm
MAIN ESTIMATE
rate of change 2 P0/T: 1.000e+12 A/m2
initial toroidal moment G0: 3.272e-34 C m2
circulating current: 25.0 uA
mean loop area: 26.18 nm2
mean moment: 6.545e-22 A m2
mean moment: 70.6 mu_B
lattice charge sum, constant rate: 70.7 mu_B
PATHS
peak, uniform axial rotation: 110.9 mu_B
mean, core expulsion: 67.3 mu_B
same mean, origin moved by R: 67.3 mu_B
peak, core expulsion, about centre: 131.7 mu_B
largest instant change, origin moved by R: 180.9 mu_B
NEGLECTED EFFECTS, EACH ALONE
core factor: 0.954
mean moment with core: 67.3 mu_B
closure domains factor: 0.900
mean moment with closure domains: 63.5 mu_B
surface layers factor: 0.654
mean moment with surface layers: 46.2 mu_B
number of cells: 6136
polar displacement: 0.0285 nm
local orbital moment, at most: 0.95 mu_B
thermal rms moment, instantaneous: 5.4 mu_B
thermal rms moment, sampled: 5.3 mu_B
thermal rms of T-average, at most: 0.57 mu_B
retardation ratio R/(cT): 1.7e-05
field change for inductive drive: 4.0e+04 T
```
